# Inverse participation ratio of extended and localized states in amorphous supercells: a program that tests the result

```python
"""Inverse participation ratio (IPR) in amorphous supercells.

Result under test: with atomic weights w_i (sum 1), P = sum w_i^2 falls as
kappa/N for extended states, with kappa bounded, while a defect state whose
energy lies outside the host band has a P independent of the cell size N,
up to an error that decays with the radius of the unchanged surroundings.

Model: one orbital per atom, random positions with a minimum distance,
hopping -t (1-r^2/rc^2)^2 for r < rc, defect site energy U on atom 0.
Units: energy t = 1, length = (number density)^(-1/3) = 1.
"""
import numpy as np
from scipy.linalg import eigh
from scipy.optimize import brentq

MIN_DISTANCE = 0.75
HOP_RANGE = 1.7
DEFECT_ENERGY = -5.0
rng = np.random.default_rng(12345)


def amorphous_cell(n_atoms, core=None, core_radius=0.0):
    """Random cubic cell at unit density; atom 0 at the origin.

    A given core is kept, and new atoms are placed only outside core_radius.
    """
    side = n_atoms ** (1.0 / 3.0)
    start = np.zeros((1, 3)) if core is None else core
    positions = np.empty((n_atoms, 3))
    filled = len(start)
    positions[:filled] = start
    while filled < n_atoms:
        trial = (rng.random(3) - 0.5) * side
        if trial @ trial < core_radius ** 2:
            continue
        delta = positions[:filled] - trial
        delta -= side * np.rint(delta / side)
        if np.einsum("ij,ij->i", delta, delta).min() >= MIN_DISTANCE ** 2:
            positions[filled] = trial
            filled += 1
    return positions, np.array([side, side, side])


def distance_matrix(positions, box):
    squared = np.zeros((len(positions), len(positions)))
    for axis in range(3):
        x = positions[:, axis]
        delta = x[:, None] - x[None, :]
        delta -= box[axis] * np.rint(delta / box[axis])
        squared += delta ** 2
    return np.sqrt(squared)


def host_hamiltonian(distances):
    inside = np.clip(1.0 - (distances / HOP_RANGE) ** 2, 0.0, None)
    hamiltonian = -inside ** 2
    np.fill_diagonal(hamiltonian, 0.0)
    return hamiltonian


def with_defects(host, sites=(0,)):
    hamiltonian = host.copy()
    for site in sites:
        hamiltonian[site, site] += DEFECT_ENERGY
    return hamiltonian


def ipr(vectors):
    return np.sum(np.abs(vectors) ** 4, axis=0)


def lowest_two(hamiltonian):
    energies, vectors = eigh(hamiltonian, subset_by_index=[0, 1])
    ground = vectors[:, 0] * np.sign(vectors[:, 0].sum())
    return energies, ground


print("Hopping range rc (length unit):", HOP_RANGE)
print("Minimum distance (length unit):", MIN_DISTANCE)
print("Defect site energy U (t):", DEFECT_ENERGY)

# Prefactors of extended states: explicit waves and sampled random vectors
x = np.arange(1000)
plane = np.exp(2j * np.pi * 7 * x / 1000) / np.sqrt(1000)
standing = np.cos(2 * np.pi * 7 * x / 1000 + 0.3)
standing /= np.linalg.norm(standing)
kappa_plane, kappa_standing = 1000 * ipr(plane), 1000 * ipr(standing)
assert abs(kappa_plane - 1) < 1e-10 and abs(kappa_standing - 1.5) < 1e-10
print(f"kappa plane wave, standing wave: {kappa_plane:.3f}, {kappa_standing:.3f}")
n_random = 200
for orbitals in (1, 4):
    raw = rng.standard_normal((3000, n_random, orbitals))
    weights = np.sum(raw ** 2, axis=2)
    weights /= weights.sum(axis=1, keepdims=True)
    sampled = np.mean(np.sum(weights ** 2, axis=1))
    formula = (orbitals + 2) / (orbitals * n_random + 2)
    assert abs(sampled / formula - 1) < 0.02  # sampling error below 0.5 %
    print(f"Random vector N={n_random}, {orbitals} orbital(s)/atom: "
          f"P sampled {sampled:.5f}, formula {formula:.5f}")

# Reference cell: bound state from diagonalization and from the host resolvent
n_ref = 360
ref_positions, ref_box = amorphous_cell(n_ref)
ref_distances = distance_matrix(ref_positions, ref_box)
ref_host = host_hamiltonian(ref_distances)
host_levels = np.linalg.eigvalsh(ref_host)
ref_h = with_defects(ref_host)
ref_energies, ref_state = lowest_two(ref_h)
ref_energy = ref_energies[0]
ref_ipr = ipr(ref_state)
separation = host_levels[0] - ref_energy
assert separation > 0 and ref_energies[1] >= host_levels[0] - 1e-10
source = np.zeros(n_ref)
source[0] = 1.0
green = np.linalg.solve(ref_energy * np.eye(n_ref) - ref_host, source)
assert abs(DEFECT_ENERGY * green[0] - 1) < 1e-8
assert abs(ipr(green / np.linalg.norm(green)) - ref_ipr) < 1e-8
assert ref_state[0] ** 2 >= ref_ipr
print(f"Reference cell N={n_ref}: host band {host_levels[0]:.3f} "
      f"to {host_levels[-1]:.3f} t")
print(f"Defect level E: {ref_energy:.4f} t; separation Delta: {separation:.4f} t")
print(f"U*G00(E) (dimensionless): {DEFECT_ENERGY * green[0]:.8f}")
print(f"Defect-atom weight: {ref_state[0]**2:.4f}; P: {ref_ipr:.4f}")

# Exponential decay bound, tested through singular values and the eigenvector


def hopping_growth(eta):
    return np.max(np.sum(np.abs(ref_host) * np.expm1(eta * ref_distances), axis=1))


eta = brentq(lambda rate: hopping_growth(rate) - separation / 2, 0.0, 5.0)
from_defect = ref_distances[0]
scale = np.exp(eta * from_defect)
conjugated = scale[:, None] * ref_host / scale[None, :]
smallest = np.linalg.svd(ref_energy * np.eye(n_ref) - conjugated,
                         compute_uv=False)[-1]
assert smallest >= separation / 2 - 1e-10
weighted_norm = np.linalg.norm(scale * ref_state)
norm_bound = 2 * abs(DEFECT_ENERGY) / separation
assert weighted_norm <= norm_bound
shell = (from_defect > 1.0) & (from_defect < 3.0)
fitted_rate = -np.polyfit(from_defect[shell], np.log(np.abs(ref_state[shell])), 1)[0]
assert fitted_rate > eta
print(f"Guaranteed decay rate eta: {eta:.4f} per length unit")
print(f"Fitted amplitude decay rate: {fitted_rate:.3f} per length unit")
print(f"Weighted norm: {weighted_norm:.4f}; its bound: {norm_bound:.4f}")

# Replace all atoms beyond a radius and follow the change of P
changes = []
operator_norm = np.max(np.abs(np.linalg.eigvalsh(ref_h) - ref_energy))
for radius in (1.5, 2.5, 3.5):
    kept = np.flatnonzero(from_defect < radius)
    differences = []
    for _ in range(6):
        positions, box = amorphous_cell(n_ref, ref_positions[kept], radius)
        new_h = with_defects(host_hamiltonian(distance_matrix(positions, box)))
        energies, state = lowest_two(new_h)
        change = abs(ipr(state) - ref_ipr)
        differences.append(change)
        overlap = ref_state[kept] @ state[:len(kept)]
        state_distance = np.sqrt(max(0.0, 2 - 2 * overlap))
        assert change <= 4 * state_distance + 1e-12
        if radius > 2 * HOP_RANGE:
            inner = from_defect[kept] < radius - HOP_RANGE
            cut = np.zeros(n_ref)
            cut[:len(kept)] = ref_state[kept] * inner
            tail = np.linalg.norm(ref_state[from_defect >= radius - HOP_RANGE])
            residual = np.linalg.norm(new_h @ cut - ref_energy * cut)
            gap = energies[1] - ref_energy
            orthogonal = np.linalg.norm(cut - state * (state @ cut))
            assert gap > 0 and residual <= operator_norm * tail + 1e-12
            assert orthogonal <= residual / gap + 1e-12
            assert state_distance <= np.sqrt(2) * (1 + operator_norm / gap) * tail
            assert tail <= norm_bound * np.exp(-eta * (radius - HOP_RANGE))
    changes.append(np.sqrt(np.mean(np.square(differences))))
    print(f"Atoms replaced beyond R={radius}: rms change of P {changes[-1]:.2e}")
assert changes[0] > changes[1] > changes[2] and changes[2] < 0.3 * changes[0]

# Size scaling: one defect core, new exterior in every cell
core_radius = 2.5
core = ref_positions[from_defect < core_radius]
sizes = np.array([180, 360, 720, 1440])
repeats = [8, 4, 2, 1]
localized_means, extended_means = [], []
print(f"Common core: radius {core_radius} length units, {len(core)} atoms")
print("Columns: N, cells, P defect, P extended, kappa=N*P extended")
for n_atoms, n_cells in zip(sizes, repeats):
    localized, extended = [], []
    for _ in range(n_cells):
        positions, box = amorphous_cell(n_atoms, core, core_radius)
        host = host_hamiltonian(distance_matrix(positions, box))
        levels, vectors = np.linalg.eigh(with_defects(host))
        participation = ipr(vectors)
        localized.append(participation[0])
        window = slice(int(0.1 * n_atoms), int(0.3 * n_atoms))
        extended.append(np.mean(participation[window]))
        sample = vectors[:, n_atoms // 5] ** 2
        relative_variance = np.var(sample) / np.mean(sample) ** 2
        assert abs(n_atoms * participation[n_atoms // 5]
                   - 1 - relative_variance) < 1e-8
    localized_means.append(np.mean(localized))
    extended_means.append(np.mean(extended))
    print(f"{n_atoms:5d} {n_cells:2d} {localized_means[-1]:.5f} "
          f"{extended_means[-1]:.6f} {n_atoms * extended_means[-1]:.3f}")
slope_extended = np.polyfit(np.log(sizes), np.log(extended_means), 1)[0]
slope_localized = np.polyfit(np.log(sizes), np.log(localized_means), 1)[0]
# kappa still drifts slowly at these sizes, hence the margin around -1
assert abs(slope_extended + 1) < 0.2
assert abs(slope_localized) < 0.02
assert np.ptp(localized_means) < 0.03 * np.mean(localized_means)
print(f"Fitted exponent, extended: {slope_extended:.3f}")
print(f"Fitted exponent, defect: {slope_localized:.5f}")

# Fully independent amorphous structures: compare the distributions of P
summary = []
for n_atoms in (180, 600):
    values = []
    for _ in range(12):
        positions, box = amorphous_cell(n_atoms)
        host = host_hamiltonian(distance_matrix(positions, box))
        values.append(ipr(lowest_two(with_defects(host))[1]))
    mean, spread = np.mean(values), np.std(values, ddof=1)
    summary.append((mean, spread / np.sqrt(len(values))))
    print(f"12 independent cells N={n_atoms}: mean P {mean:.4f}, "
          f"standard deviation {spread:.4f}")
mean_difference = abs(summary[0][0] - summary[1][0])
difference_error = np.hypot(summary[0][1], summary[1][1])
assert mean_difference < 4 * difference_error
print(f"Difference of means: {mean_difference:.4f}; "
      f"its standard error: {difference_error:.4f}")

# A repeated cell has two equivalent defects and a shared eigenstate
positions, box = amorphous_cell(180)
single_host = host_hamiltonian(distance_matrix(positions, box))
single_ipr = ipr(lowest_two(with_defects(single_host))[1])
doubled = np.vstack([positions, positions + np.array([box[0], 0, 0])])
doubled_box = box * np.array([2, 1, 1])
doubled_host = host_hamiltonian(distance_matrix(doubled, doubled_box))
pair_levels, pair_state = lowest_two(with_defects(doubled_host, (0, 180)))
pair_ipr = ipr(pair_state)
assert abs(pair_ipr / single_ipr - 0.5) < 1e-6
print(f"Single cell P: {single_ipr:.5f}; repeated cell P: {pair_ipr:.5f}")
print(f"Splitting of the two defect levels: {pair_levels[1]-pair_levels[0]:.2e} t")

# Strong site disorder: localization within the band, without a defect
disorder_width = 40.0
disorder_means = []
for n_atoms, n_cells in ((180, 4), (720, 1)):
    values = []
    for _ in range(n_cells):
        positions, box = amorphous_cell(n_atoms)
        host = host_hamiltonian(distance_matrix(positions, box))
        host += np.diag(disorder_width * (rng.random(n_atoms) - 0.5))
        values.extend(ipr(np.linalg.eigh(host)[1]))
    disorder_means.append(np.mean(values))
    print(f"Site disorder width {disorder_width:.0f} t, N={n_atoms}: "
          f"mean P over all states {disorder_means[-1]:.4f}")
# The sampling error of the difference is about 0.01
assert abs(disorder_means[0] - disorder_means[1]) < 0.05

print("OK")
```

Printed output:

```
Hopping range rc (length unit): 1.7
Minimum distance (length unit): 0.75
Defect site energy U (t): -5.0
kappa plane wave, standing wave: 1.000, 1.500
Random vector N=200, 1 orbital(s)/atom: P sampled 0.01484, formula 0.01485
Random vector N=200, 4 orbital(s)/atom: P sampled 0.00748, formula 0.00748
Reference cell N=360: host band -3.965 to 1.287 t
Defect level E: -5.3452 t; separation Delta: 1.3798 t
U*G00(E) (dimensionless): 1.00000000
Defect-atom weight: 0.9011; P: 0.8130
Guaranteed decay rate eta: 0.1259 per length unit
Fitted amplitude decay rate: 1.770 per length unit
Weighted norm: 1.0168; its bound: 7.2477
Atoms replaced beyond R=1.5: rms change of P 1.40e-02
Atoms replaced beyond R=2.5: rms change of P 2.86e-03
Atoms replaced beyond R=3.5: rms change of P 1.59e-04
Common core: radius 2.5 length units, 64 atoms
Columns: N, cells, P defect, P extended, kappa=N*P extended
  180  8 0.81265 0.016216 2.919
  360  4 0.81583 0.008696 3.131
  720  2 0.81543 0.004567 3.288
 1440  1 0.81595 0.002353 3.388
Fitted exponent, extended: -0.928
Fitted exponent, defect: 0.00168
12 independent cells N=180: mean P 0.7702, standard deviation 0.0671
12 independent cells N=600: mean P 0.7750, standard deviation 0.0534
Difference of means: 0.0049; its standard error: 0.0248
Single cell P: 0.77376; repeated cell P: 0.38688
Splitting of the two defect levels: 4.53e-04 t
Site disorder width 40 t, N=180: mean P over all states 0.7224
Site disorder width 40 t, N=720: mean P over all states 0.7266
OK
```
